# Long-pulse write errors of a spin-torque memory cell

## Problem

The free layer of a perpendicular magnetic tunnel junction is treated as one rigid magnetic moment with unit vector \(\mathbf m\), at angle \(\theta\) from the easy axis \(\hat{\mathbf z}\). Its volume is \(V\), its magnetization \(M_s\), and its energy

\[
E=E_b\sin^2\theta ,\qquad \Delta=\frac{E_b}{k_BT}\gg1 .
\]

\(\Delta\) is the thermal stability factor. Before the write pulse the moment is in thermal equilibrium near \(\theta=0\). A constant current \(I\) then exerts a spin torque that pushes it towards \(\theta=\pi\). A write error means that \(\cos\theta>0\) when the pulse ends, after time \(t\). Its probability is \(W\).

(a) Find the equation for \(\theta(t)\), the threshold current \(I_{c0}\) and the growth rate \(\lambda\) of small angles.

(b) Find the distribution of the initial \(\theta_0^2\).

(c) Find the largest initial angle that still fails to reach the equator, for a long pulse.

(d) Show that \(W\) is proportional to \(\Delta\) and decays at the rate \(2\lambda\), at fixed overdrive \(i=I/I_{c0}>1\).

(e) Thermal noise also acts during the pulse. What does it change?

(f) Evaluate the result for a cell of diameter 35 nm and free-layer thickness 1.5 nm, with \(M_s=1.0\) MA/m, anisotropy field \(B_k=0.35\) T, damping \(\alpha=0.01\), spin-torque efficiency \(\eta=0.6\), \(T=300\) K and \(i=2\). These are rough values for a CoFeB/MgO cell.

## Hints

1. For (a), only \(u=\cos\theta\) is needed. Precession about the axis does not change it.
2. For (b), remember the solid angle \(\sin\theta\,d\theta\).
3. For (c), exponential growth fails near the equator. Integrate the full equation by partial fractions.
4. For (d), ask how the probability of a very small initial angle depends on that angle.
5. For (e), fix the noise strength by requiring the right equilibrium without current.

## Solution

**(a) Motion.** The anisotropy field is \(-(M_sV)^{-1}\partial E/\partial\mathbf m\). With \(E=E_b(1-m_z^2)\) it equals \(B_km_z\hat{\mathbf z}\), where \(B_k=2E_b/(M_sV)\). With \(\gamma>0\) and a damping-like torque of strength \(a\), measured in tesla, the equation of motion is

\[
\dot{\mathbf m}=\mathbf T+\alpha\,\mathbf m\times\dot{\mathbf m},\qquad
\mathbf T=-\gamma B_km_z\,\mathbf m\times\hat{\mathbf z}+\gamma a\,\mathbf m\times(\mathbf m\times\hat{\mathbf z}).
\]

Take the cross product of \(\mathbf m\) with this equation. Since \(\dot{\mathbf m}\perp\mathbf m\), we have \(\mathbf m\times(\mathbf m\times\dot{\mathbf m})=-\dot{\mathbf m}\), so \(\mathbf m\times\dot{\mathbf m}=\mathbf m\times\mathbf T-\alpha\dot{\mathbf m}\). Substitution gives

\[
(1+\alpha^2)\dot{\mathbf m}=\mathbf T+\alpha\,\mathbf m\times\mathbf T .
\]

Now take \(z\) components. The vector \(\mathbf m\times\hat{\mathbf z}\) has none, and \(\mathbf m\times(\mathbf m\times\hat{\mathbf z})=u\,\mathbf m-\hat{\mathbf z}\) has \(u^2-1\). Hence \(T_z=-\gamma a(1-u^2)\). In \(\mathbf m\times\mathbf T\) the field term contributes \(+\gamma B_ku(1-u^2)\), and the spin-torque term, proportional to \(\mathbf m\times\hat{\mathbf z}\), contributes nothing. Therefore

\[
\dot u=-\Gamma(1-u^2)(i-u),\qquad
\Gamma=\frac{\alpha\gamma B_k}{1+\alpha^2},\qquad i=\frac{a}{\alpha B_k}.
\]

With \(\dot u=-\sin\theta\,\dot\theta\), this is

\[
\dot\theta=\Gamma\sin\theta\,(i-\cos\theta).
\]

For small angles \(\dot\theta=\lambda\theta\) with \(\lambda=\Gamma(i-1)\), so \(\theta=\theta_0e^{\lambda t}\). Growth needs \(i>1\), that is, \(a>\alpha B_k\).

To connect \(a\) with the current, note that the layer carries angular momentum \(M_sV/\gamma\). The torque on it has magnitude \(M_sVa\sin\theta\). The current supplies \(\eta\hbar/2\) per electron at the rate \(I/e\), again times \(\sin\theta\). Thus \(a=\eta\hbar I/(2eM_sV)\), and setting \(a=\alpha B_k\) gives

\[
I_{c0}=\frac{2e\alpha M_sVB_k}{\eta\hbar}=\frac{4e\alpha E_b}{\eta\hbar}.
\]

Here \(\eta\) is taken as independent of angle and equal for both write directions. This is a simplification: in a simple symmetric tunnel junction the torque at fixed current is proportional to the resistance. With a magnetoresistance of 100 % it is then twice as large per unit \(\sin\theta\) near the antiparallel state as near the parallel one. The same current therefore gives the two write directions different overdrives \(i\), and their error rates can differ greatly. In such a junction with spin polarization \(p\), \(\eta=p/(1+p^2\cos\theta)\), where \(\theta\) is the angle between the two magnetizations. A magnetoresistance of 100 % means \(p^2=1/3\), so \(\eta\) is 0.43 near the parallel state and 0.87 near the antiparallel one. The value 0.6 used in (f) lies between them and describes neither direction: at the write current found there, \(i\) would be about 1.4 from the parallel state and 2.9 from the antiparallel one. From the parallel state the error would then be thousands of times larger than the example gives.

**(b) Initial angles.** The Boltzmann weight is \(\sin\theta\,e^{-\Delta\sin^2\theta}d\theta\). For \(\Delta\gg1\) only small angles carry weight, and with \(q=\theta_0^2\) it becomes \(\theta_0e^{-\Delta\theta_0^2}d\theta_0=\tfrac12e^{-\Delta q}dq\). After normalization,

\[
P(\theta_0^2<x)=1-e^{-\Delta x},\qquad \langle\theta_0^2\rangle=\frac1\Delta .
\]

For small \(x\) the probability is \(\Delta x\), linear in the square of the angle. The moment has two transverse components, and both must be small.

**(c) Critical angle.** Let \(u_c\) be the starting value that just reaches \(u=0\) at time \(t\). Then

\[
\Gamma t=\int_0^{u_c}\frac{du}{(1-u)(1+u)(i-u)} .
\]

The coefficient of each partial fraction follows by evaluating the other factors at its pole:

\[
\frac{1}{(1-u)(1+u)(i-u)}=\frac{1}{2(i-1)(1-u)}+\frac{1}{2(i+1)(1+u)}-\frac{1}{(i^2-1)(i-u)} .
\]

Integrate term by term and multiply by \(2(i-1)\):

\[
2\lambda t=-\ln(1-u_c)+\frac{i-1}{i+1}\ln(1+u_c)+\frac{2}{i+1}\ln\frac{i-u_c}{i}.
\]

For a long pulse \(u_c\to1\). In the first term \(1-u_c\to\theta_c^2/2\); in the others we may set \(u_c=1\). Solving for the angle,

\[
\ln\theta_c^2=\Bigl(1+\frac{i-1}{i+1}\Bigr)\ln2+\frac{2}{i+1}\ln\frac{i-1}{i}-2\lambda t ,
\]

and since \(1+(i-1)/(i+1)=2i/(i+1)\),

\[
\theta_c^2=K(i)\,e^{-2\lambda t},\qquad
K(i)=2^{2i/(i+1)}\Bigl(\frac{i-1}{i}\Bigr)^{2/(i+1)} .
\]

For \(i\to\infty\), \(K\to4\). If \(i\Gamma t\) is held fixed in this limit, so that \(\Gamma t\to0\), the result agrees with \(\dot\theta=\Gamma i\sin\theta\), whose solution gives \(\tan(\theta_c/2)=e^{-\Gamma it}\). Near threshold \(K\approx2(i-1)\) is small: the growth factor \(i-\cos\theta\approx(i-1)+\theta^2/2\) soon exceeds its initial value, so the later motion is faster than the exponential law. Extrapolating that law to \(\theta=\pi/2\) would give \(K=\pi^2/4\approx2.47\) for every \(i\); at \(i=2\) the correct value is 1.59.

**(d) Error probability.** If noise acts only before the pulse, failure means \(\theta_0<\theta_c\). From (b),

\[
W=1-\exp\!\left[-\Delta K(i)e^{-2\lambda t}\right]\;\longrightarrow\;\Delta K(i)e^{-2\lambda t}
\]

when the exponent is small. This is the required law. The critical angle shrinks at the rate \(\lambda\), and the probability goes as its square, hence \(2\lambda\). The factor \(\Delta\) is the probability density of \(\theta_0^2\) at zero. A more stable bit starts closer to the axis, where the spin torque vanishes as \(\sin\theta\), so at the same \(i\), \(\Gamma\) and \(t\) it fails more often.

**(e) Noise during the pulse.** Near the axis, without current, \(\lambda=-\Gamma\). White thermal noise adds a constant source \(N\) to the mean square angle:

\[
\frac{d\langle\theta^2\rangle}{dt}=-2\Gamma\langle\theta^2\rangle+N .
\]

The steady value must be \(1/\Delta\), so \(N=2\Gamma/\Delta\). Assume that the current changes neither the temperature nor the noise strength. During the pulse,

\[
\frac{d\langle\theta^2\rangle}{dt}=2\lambda\langle\theta^2\rangle+\frac{2\Gamma}{\Delta}.
\]

The constant particular solution is \(-\Gamma/(\lambda\Delta)=-1/[(i-1)\Delta]\). The initial value \(1/\Delta\) then fixes the growing part, whose coefficient is \(1/\Delta+1/[(i-1)\Delta]=i/[(i-1)\Delta]\):

\[
\langle\theta^2\rangle=\frac{i\,e^{2\lambda t}-1}{(i-1)\Delta}.
\]

The linear motion keeps the two transverse components Gaussian, so \(\theta^2\) stays exponentially distributed.

To join this to the large-angle motion, stop the linear description at \(t_1=t-s\). Choose \(s\) so that the square of the angle needed to finish in the remaining time satisfies \(1/\Delta\ll Ke^{-2\lambda s}\ll1\), which is possible for large \(\Delta\). The angle is then small enough for linear theory, yet large enough for later noise to be negligible. The error is the probability that \(\theta^2(t_1)<Ke^{-2\lambda s}\). The linear theory is needed only for the density of \(\theta^2\) near zero, which is \(1/\langle\theta^2(t_1)\rangle\). For a long pulse,

\[
W\simeq Ke^{-2\lambda s}\,\frac{(i-1)\Delta}{i}\,e^{-2\lambda t_1}
=\Delta\,K(i)\,\frac{i-1}{i}\,e^{-2\lambda t}.
\]

The arbitrary \(s\) has dropped out. Noise changes the prefactor and leaves the factor \(\Delta\) and, to leading order in \(1/\Delta\), the rate. It lowers the error because it kicks moments off the axis, where they would otherwise linger. For \(i\gg1\) the growth is too fast for this to matter, and the factor tends to one.

**(f) Numbers.** The barrier is \(E_b=\tfrac12M_sVB_k=1.576\) eV, with \(V\) the volume of the disk. At 300 K this gives \(\Delta=61.0\), and the rms initial angle is \(\Delta^{-1/2}=0.128\) rad, or 7.3°. The threshold current is 25.6 µA and the write current 51.2 µA. The rates are \(\Gamma=\lambda=0.616\) ns⁻¹, equal because \(i-1=1\), so the error decays at 1.2325 ns⁻¹.

With \(K=2^{4/3}(1/2)^{2/3}=1.587\) and the noise factor 1/2, the prefactor is \(60.97\times1.587\times0.5=48.4\). For an error of \(10^{-6}\),

\[
t=\frac{\ln(48.4/10^{-6})}{1.2325\ \text{ns}^{-1}}=14.4\ \text{ns}.
\]

At 10 ns the law gives \(W=2.1\times10^{-4}\), and at 15 ns \(4.5\times10^{-7}\). In this law each further decade costs \(\ln10/(2\lambda)=1.87\) ns, so \(10^{-9}\) needs 20.0 ns, and doubling \(\Delta\) at fixed \(i\) and \(\Gamma\) costs \(\ln2/(2\lambda)=0.56\) ns. Higher orders in \(1/\Delta\) change the last two values to about 19.8 ns and 0.6 ns. At the 14.4 ns pulse the critical angle of the noise-free motion is about 0.010°, far below the rms angle. Without noise during the pulse, only moments that start this close to the axis would fail. With it, a moment can start much farther out and still fail, if the noise brings it back near the axis.

**How good is the leading order?** The probability density \(p(u,t)\) obeys the Fokker-Planck equation

\[
\frac{\partial p}{\partial t}=\Gamma\frac{\partial}{\partial u}\Bigl[(1-u^2)(i-u)p\Bigr]
+\frac{\Gamma}{2\Delta}\frac{\partial}{\partial u}\Bigl[(1-u^2)\frac{\partial p}{\partial u}\Bigr].
\]

The first term is the drift from (a). The second is fixed by equilibrium: at \(i=0\) the total flux vanishes for \(p\propto e^{\Delta u^2}\), the Boltzmann density. A finite-volume solution with 3000 cells over the sphere and implicit time steps gives \(W=8.9\times10^{-7}\) where the law gives \(10^{-6}\). For the same \(i\) and \(\Gamma t\), the ratio of computed error to law is 0.89 at \(\Delta=61\), 0.97 at 240 and 0.99 at 960. Between the last two, a fourfold \(\Delta\) raises the computed error by 4.09.

Continuing the \(\Delta=61\) solution without current for a time \(5/\Gamma\) lets moments near the equator settle. It changes the error by 0.2 %, so counting errors at the end of the pulse is adequate here.

**The model beside a real cell.** Tens of microamperes and nanosecond pulses are the usual scale for such cells. With a resistance-area product of 5 Ω µm² in the parallel state and a 1.0 nm oxide, the current density of 5.3 MA/cm² needs 0.27 V. The barrier field is 2.7 MV/cm, about a quarter of a rough breakdown field of 10 MV/cm; this says nothing about endurance. The antiparallel state has a higher resistance: with a magnetoresistance of 100 %, the voltage, the barrier field and the warming estimated next would all double at the same current. In real junctions the magnetoresistance falls with bias, so this is an upper bound; if a zero-bias value of 100 % halves at 0.4 to 1 V, the factor is about 1.5 to 1.8. If the heat leaves through two leads, each 50 nm long with conductivity \(\kappa=20\) W/(m K) and the cell's cross-section \(A\), the warming is \(IU\ell/(2\kappa A)=18\) K, with \(U\) the voltage and \(\ell\) the lead length. The hotter noise alone multiplies \(W\) by \(2/(2+17.7/300)=0.97\). At 398 K, with \(i\), \(B_k\) and \(M_s\) held fixed, \(\Delta\), and with it the leading-order \(W\), falls by the factor \(300/398=0.75\). Real layers also lose magnetization and anisotropy on heating, which changes \(i\) and \(\Gamma\) as well. At fixed current, a loss of a few percent can change \(W\) far more than the hotter noise does.

Spread between cells matters too. Evaluating the law with 5 % less current raises \(W\) by a factor 5.2. With \(B_k\) 5 % lower at the original current, \(\Delta\) and \(\Gamma\) fall by 5 % and \(i\) rises to \(2/0.95\); the same law then gives 0.44 of the original error.

Another weak assumption is uniform rotation. For a disk of radius \(R\) with free edges, the first nonuniform exchange mode has wave number \(k=1.84/R\), where 1.84 is the first zero of \(J_1'\). With a rough exchange stiffness \(A_{ex}=15\) pJ/m, its extra field is \(2A_{ex}k^2/M_s=0.33\) T, nearly \(B_k\). Its growth rate relative to \(\lambda\) is \([(i-1)B_k-0.332\ \text{T}]/[(i-1)B_k]=0.05\). This is a small difference of two nearly equal fields, so even its sign is uncertain. The estimate omits dipolar fields; to first order, for the same mode shape, they add about 0.06 T and turn the ratio to about −0.13, and a smaller \(A_{ex}\) would raise it again. In either case the uniform mode outgrows the nonuniform one in a typical pulse. Write errors, however, come from the rare pulses in which the uniform mode stays small, and there the comparison is different. Noise feeds the nonuniform modes throughout the pulse. The mean square amplitude \(q\) of each of the two degenerate modes obeys \(\dot q=2(0.05\lambda)q+2\Gamma/\Delta\) and starts from \(1/(1.95\Delta)\). Extrapolated to the middle of the 14.4 ns pulse, this linear equation gives about 0.4 rad² for the two together, or about 0.2 rad² with the dipolar shift included. That is too large for linear theory, so the number marks where the estimate fails and is not a predicted amplitude. Nonuniform motion can therefore change both the prefactor and the decay rate of \(W\). Its effect is not computed here, so the error rates in (f) are those of the rigid-moment model, not predictions for a real 35 nm cell. At larger current or diameter the growth ratio rises towards one, and the nonuniform modes matter more.

## Variation 1: the decay rate at finite stability

*How far does the rate depart from \(2\lambda\)?* Let \(f(x,t)\) be the probability that a moment starting at \(x=1-u\) has not switched by time \(t\). It obeys the backward equation

\[
\frac{\partial f}{\partial t}=\Gamma(2x-x^2)(i-1+x)f'+\frac{\Gamma}{2\Delta}\bigl[(2x-x^2)f'\bigr]' .
\]

Keep first the terms of lowest order in \(x\):

\[
L_0f=\Gamma\Bigl[2(i-1)xf'+\frac1\Delta(xf')'\Bigr].
\]

Try \(f_0=e^{-bx}\). Then \(L_0f_0=\Gamma[-2(i-1)bx+(b^2x-b)/\Delta]f_0\). The terms in \(x\) cancel if \(b=2\Delta(i-1)\), leaving \(L_0f_0=-2\lambda f_0\). This is the slowest mode.

The next terms are

\[
L_1f=\Gamma\Bigl[(3-i)x^2f'-\frac1{2\Delta}(x^2f')'\Bigr].
\]

The adjoint mode of \(L_0\) is a constant, since integration by parts gives \(\int_0^\infty L_0f\,dx=-2\lambda\int_0^\infty f\,dx\). First-order perturbation theory therefore gives the shift of the eigenvalue as

\[
\frac{\int L_1f_0\,dx}{\int f_0\,dx}
=\frac{-2\Gamma(3-i)/b^2}{1/b}=-\frac{\Gamma(3-i)}{\Delta(i-1)} ,
\]

because the total derivative integrates to zero and \(\int x^2f_0'\,dx=-2\int xf_0\,dx=-2/b^2\). The decay rate is

\[
2\lambda+\frac{\Gamma(3-i)}{\Delta(i-1)} .
\]

At \(\Delta=240\) and \(i=2\) the shift is \(0.00417\,\Gamma\); the Fokker-Planck solution gives \(0.00411\,\Gamma\). At \(i=1.5\) the two values are \(0.0125\,\Gamma\) and \(0.0121\,\Gamma\).

Relative to \(2\lambda\) the shift is \((3-i)/[2\Delta(i-1)^2]\), so the simple law needs \(\Delta(i-1)^2\gg1\) and fails close to threshold. The first-order correction is unreliable there too. The shift multiplied by \(t\) must also be small. In the example \(\Gamma t=8.85\), and the factor is \(e^{-8.85/60.97}=0.865\). This is a somewhat stronger reduction than the computed ratio 0.89. The remaining factor, about 1.03, contains the correction to the prefactor and higher orders in \(1/\Delta\).

## Variation 2: a larger cell at the same current

*The volume rises by the factor \(1/0.95\), while \(I\), \(t\), \(T\), \(\alpha\), \(\eta\), \(M_s\) and \(B_k\) stay fixed. Is \(W\) still proportional to \(\Delta\)?* No. \(I_{c0}\) grows with \(E_b\), so \(i\) falls from 2 to 1.9, while \(\Gamma\) is unchanged. For the 14.4 ns pulse the exponent \(2\Gamma(i-1)t\) drops by \(2\times8.85\times0.1=1.77\), which raises the error by \(e^{1.77}=5.87\). The product \(K(i)(i-1)/i\) falls from 0.794 to 0.702, a factor 0.884. Together these give 5.19. The direct factor \(\Delta\) adds \(1/0.95=1.05\), for a total of about 5.5 in the leading-order law.

Almost all of the increase comes from the lost overdrive. If instead the diameter grows at fixed current density and thickness, \(I\) and \(I_{c0}\) both scale with area. Then, with \(B_k\) still held fixed, \(i\) is unchanged and \(W\propto\Delta\) holds again, as long as the larger disk still rotates uniformly. In a real disk the demagnetizing field grows with the diameter and lowers \(B_k\), which can outweigh the direct factor \(\Delta\).
